# Knudsen diffusion, sidewall reaction and step coverage in a deep trench

## 1. Definitions and conventions

A straight trench has width $w$, depth $L$ and aspect ratio $a=L/w\gg1$. It is endless in the horizontal direction $y$. The depth coordinate $z$ runs from the mouth, $z=0$, to the floor, $z=L$. The gas above has uniform density $n_0$ of the depositing species and mean molecular speed

$$v=\sqrt{\frac{8k_BT}{\pi m}},$$

where $k_BT$ is an energy and $m$ the molecular mass. The algebra holds in any consistent units, including atomic units.

Molecules collide with the walls but not with each other. At each hit a molecule reacts with probability $s\ll1$; otherwise it leaves by the cosine law, with no memory of its arrival. The probability $s$ is independent of flux, which makes the reaction first order. Surface diffusion is left out.

Let $J$ be the number of hits per unit wall area and time. A gas with isotropic velocities gives $J=nv/4$, and inside the trench this relation defines $n$. The reaction rate per area is then

$$sJ=kn,\qquad k=\frac{sv}{4}.$$

The flux on the flat surface outside is $J_0=n_0v/4$. Step coverage $S$ is the growth rate at the bottom of the trench divided by that on the flat surface. Since $s$ is the same everywhere, $S=J(L)/J_0=n(L)/n_0$.

The result derived below is

$$\frac{n(z)}{n_0}=\frac{\cosh[\phi(1-z/L)]}{\cosh\phi},\qquad S=\frac1{\cosh\phi},\qquad \phi^2=\frac{2sa^2}{\ln a+\frac12}.$$

The number $\phi$ is the Thiele modulus. The result is a diffusion approximation for small $s$, moderate $\phi$, an inert floor and negligible resistance at the mouth. Its diffusivity is known to leading logarithmic order in $a$.

## 2. Flights between the walls

A wall element emits $J\cos\theta/\pi$ molecules per unit area and solid angle. An element $dA'$ on the opposite wall, at distance $r$, subtends the solid angle $\cos\theta'\,dA'/r^2$. The walls are parallel, so $\cos\theta=\cos\theta'=w/r$, and the probability per unit area of landing there is $w^2/(\pi r^4)$.

With $r^2=w^2+z^2+y^2$, where $z$ is here the displacement along the depth, and $\int_{-\infty}^{\infty}dy\,(b^2+y^2)^{-2}=\pi/(2b^3)$, integration along the trench gives

$$K(z)=\frac{w^2}{2(w^2+z^2)^{3/2}}.$$

This distribution is normalized, because $\int_{-\infty}^{\infty}dz\,(w^2+z^2)^{-3/2}=2/w^2$. At large $|z|$, however, $z^2K(z)\to w^2/(2|z|)$. The mean square flight length therefore diverges logarithmically, and an endless slit has no finite Knudsen diffusivity. A finite trench cuts the logarithm off, so $D$ depends on the aspect ratio.

Two integrals of $K$ are needed. The share of wall emission that travels farther than $h$ in one chosen direction is

$$F(h)=\int_h^\infty K\,dz=\frac12\left(1-\frac{h}{\sqrt{w^2+h^2}}\right).$$

Let $V(h)$ be the share of molecules entering through an opening that cross a plane at depth $h$ without touching a wall. To find it, let $J$ be uniform, as in equilibrium. The downward flow through the plane, per unit trench length, is then $Jw$. It consists of $JwV$ from the opening and $2J\int_0^hF\,dh'$ from the two walls. Hence

$$V(h)=1-\frac2w\int_0^hF\,dh'=\frac{\sqrt{w^2+h^2}-h}{w}.$$

## 3. The diffusivity of a finite slit

Consider an inert slit of length $L$, open at both ends, with gas above and vacuum below. Approximate the wall flux by a straight line that falls from $J_0$ to zero, with downward slope $G=J_0/L$. The net flow $Q$ through the mid-plane, per unit trench length, has two parts.

Wall points at distance $h$ above and below the plane differ in emission by $2Gh$. A share $F(h)$ crosses the plane in each case. The two walls together contribute

$$Q_w=4G\int_0^{L/2}hF(h)\,dh.$$

Put $h=wt$, $H=a/2$ and $R=\sqrt{1+H^2}$. Since

$$\int_0^H\frac{t^2\,dt}{\sqrt{1+t^2}}=\frac{HR-\operatorname{arsinh}H}{2},$$

the wall part becomes

$$Q_w=2Gw^2\left[\frac{H^2}{2}-\frac{HR-\operatorname{arsinh}H}{2}\right]=Gw^2\left[H^2-HR+\operatorname{arsinh}H\right].$$

Direct flight from the mouth adds, with $J_0=GL$ and $L=2Hw$,

$$Q_m=J_0wV(L/2)=2Gw^2H(R-H).$$

The vacuum end sends nothing back. The sum is $Q=Gw^2g$, with

$$g=\operatorname{arsinh}H+HR-H^2.$$

For large $H$, $\operatorname{arsinh}H=\ln(2H)+O(H^{-2})$ and $HR=H^2+\tfrac12+O(H^{-2})$. Because $2H=a$,

$$g=\ln a+\tfrac12+O(a^{-2}).$$

The diffusion law for the same flow is $Q=-wD\,dn/dz$. From $n=4J/v$ the density slope is $dn/dz=-4G/v$, so $Q=4wDG/v$. Equating the two expressions gives

$$D=\frac{vwg}{4}.$$

The logarithm comes from long flights. The constant $\tfrac12$ depends on the assumed straight profile and on the choice of the mid-plane. Using this $D$ throughout a closed, reacting trench is an approximation: a different profile changes the number added to $\ln a$.

## 4. Mass balance and the cosine profile

Take a slice between $z$ and $z+dz$, per unit trench length. The net diffusive flow into it is $wDn''\,dz$. The two walls remove $2kn\,dz$. In steady state

$$wD\frac{d^2n}{dz^2}=2kn.$$

With $x=z/L$ and $N=n/n_0$ this reads $N''=\phi^2N$, where

$$\phi^2=\frac{2kL^2}{wD}=2L^2\,\frac{sv}{4}\,\frac{4}{vw^2g}=\frac{2sa^2}{g}.$$

The speed has cancelled. At fixed $s$ and geometry, neither the molecular mass nor the temperature changes the profile; temperature acts through $s$. Scaling width and depth together also leaves $\phi$ unchanged.

The general solution is

$$N=A\cosh[\phi(1-x)]+B\sinh[\phi(1-x)].$$

Its slope at the floor is $N'(1)=-\phi B$. An inert floor carries no flow, so $B=0$. Setting $N(0)=1$ gives $A=1/\cosh\phi$. This is the stated profile, and its value at $x=1$ is $S=1/\cosh\phi$.

The mean sidewall growth relative to the flat surface is

$$\int_0^1N\,dx=\frac{\tanh\phi}{\phi}.$$

For small $\phi$,

$$1-S\simeq\frac{\phi^2}{2}=\frac{sa^2}{g}.$$

At fixed $s$ this small loss of coverage grows as $a^2/g$, somewhat more slowly than the square of the aspect ratio because $g$ contains $\ln a$. For large $\phi$ the formula gives $S\simeq2e^{-\phi}$, but Section 6 shows that the diffusion picture has then failed.

## 5. Corrections at the two ends

**Reacting floor.** If the floor reacts like the walls, the flow arriving there equals its consumption: $-Dn'(L)=kn(L)$. In scaled form, $N'(1)=-(kL/D)N(1)$. Since $N'(1)=-\phi B$ and $N(1)=A$,

$$\varepsilon\equiv\frac BA=\frac{kL}{D\phi}.$$

The definition of $\phi^2$ gives $kL/D=\phi^2w/(2L)=\phi^2/(2a)$. Therefore $\varepsilon=\phi/(2a)$, and

$$N=\frac{\cosh[\phi(1-x)]+\varepsilon\sinh[\phi(1-x)]}{\cosh\phi+\varepsilon\sinh\phi}.$$

The floor has area $w$ per unit trench length and the sidewalls $2L$, which is why the correction carries $1/(2a)$.

**Resistance of the mouth.** Let $j=-Dn'(0)$ be the net downward flux density at the mouth. In the diffusion approximation the downward and upward one-sided fluxes are $nv/4+j/2$ and $nv/4-j/2$; their difference is $j$. The downward one is supplied by the gas above and equals $n_0v/4$. Hence

$$n(0)=n_0-\frac{2j}{v}=n_0+\frac{2D}{v}n'(0).$$

In scaled form the coefficient is $2D/(vL)=g/(2a)$. Write $N=C\{\cosh[\phi(1-x)]+\varepsilon\sinh[\phi(1-x)]\}$. Then $N'(0)=-C\phi(\sinh\phi+\varepsilon\cosh\phi)$, and the mouth condition fixes $C$. At $x=1$ the bracket is 1, so the coverage with both corrections is

$$S_c=C=\left[\cosh\phi+\varepsilon\sinh\phi+\frac{g\phi}{2a}(\sinh\phi+\varepsilon\cosh\phi)\right]^{-1}.$$

**An inert open slit.** The same end condition gives the transmission $W$, the share of entering molecules that leave at the far end. The net flux density is $j=WJ_0$. At the mouth, $J(0)=J_0-j/2$; at the vacuum end, no molecules enter, so $J(L)=j/2$. The drop in $J$ is $J_0(1-W)$. Fick's law then gives

$$WJ_0=\frac DL\,\frac4v\,J_0(1-W)=\frac ga J_0(1-W),\qquad W=\frac{g}{a+g}.$$

This case isolates the transport part of the model from the reaction.

## 6. Comparison with ballistic transport

The assumptions of Section 1 also lead to equations without a diffusivity. Let $J_b$ be the floor flux, taken as uniform across the floor. A wall receives molecules from the mouth, the opposite wall and the floor:

$$J(z)=J_0F(z)+(1-s)\left[\int_0^LK(z-z')J(z')\,dz'+F(L-z)J_b\right].$$

The floor receives

$$J_b=J_0V(L)+(1-s)\frac2w\int_0^LF(L-z)J(z)\,dz.$$

Dividing the walls into strips of height about $w/10$, each with uniform flux, turns this into a set of linear equations. Its solution is called ballistic below, and its coverage is $J_b/J_0$. It contains the long flights in full but shares the other assumptions of the model. For the open slit, $s=0$ on the walls and the floor is replaced by an exit that returns nothing.

For the open slit with $a=40$, the ballistic transmission is 0.0944 and $g/(a+g)$ gives 0.0948. For $a=100$ the values are 0.0471 and 0.0486, a difference of 3% relative to the ballistic value. The close match at $a=40$ is a crossing point: $g/(a+g)$ is 9% too low at $a=10$ and 4% too high at $a=300$. The constant beside $\ln a$ that reproduces the ballistic transmission in this formula falls from 0.87 at $a=10$ to 0.25 at $a=300$. Another closure uses the hydraulic diameter $2w$ in the tube expression, $D=2wv/3$. It amounts to $g=8/3$ at every aspect ratio and gives 0.0625 and 0.0260, which are 34% and 45% too low. It lacks the growth of $D$ with $\ln a$.

For the closed trench with $a=40$, the bottom coverages are:

| $s$ | $\phi$ | $1/\cosh\phi$ | $S_c$ | ballistic |
|---|---|---|---|---|
| 0.0001 | 0.276 | 0.963 | 0.958 | 0.958 |
| 0.001 | 0.874 | 0.711 | 0.683 | 0.688 |
| 0.01 | 2.76 | 0.126 | 0.106 | 0.149 |
| 0.1 | 8.74 | 0.0003 | 0.0002 | 0.025 |

At $s=0.001$ the plain formula is 3% above the ballistic value. At $s=0.01$ it is 16% below it, and the end corrections increase the error. At $s=0.1$ the formula is useless for the floor.

The last row has a simple cause. Whatever the walls consume, the floor receives $J_0V(L)$ by direct flight. The ballistic coverage therefore cannot fall below

$$V(L)=\sqrt{1+a^2}-a\simeq\frac1{2a},$$

which is 0.0125 for $a=40$. The rest of the 0.025 arrives after one or more wall hits. This bound and the table refer to the floor only. The ballistic wall flux passes through a minimum some widths above the floor, which the cosh profile does not have. For $a=40$ the minimum is 0.680 at $s=0.001$, 0.126 at $s=0.01$ and 0.005 at $s=0.1$. In the last case the thinnest sidewall film lies below $V(L)$ and is five times thinner than the floor film. The diffusion result $2e^{-\phi}$ drops below this floor value once $\phi>\ln(4a)$, or about 5.1 here. The second and third rows show that accuracy is lost well before that point.

## 7. Worked example: oxide in a deep trench

Take low-pressure deposition of SiO$_2$ from TEOS at 973 K and a total pressure of 0.5 Torr. The trench is 100 nm wide and 4000 nm deep, so $a=40$. The depositing species is modelled as a gas-phase intermediate with $s=0.001$ and the mass of TEOS, 208.33 u. The growth rate on the flat surface is 10 nm/min. The temperature, pressure and growth rate are rough typical values. The value of $s$ is an illustrative choice that keeps the example inside the diffusion regime, not a measured TEOS property, and the effective value in a real process may be much larger. At $s=0.045$ this trench would have $\phi=5.9$; the plain formula would give 0.006 against a ballistic 0.040, and only the ballistic equations would apply.

The mean speed is $v=314$ m/s. The transport factor is $g=\ln40+0.5=4.19$, and

$$D=\frac{vwg}{4}=0.33\ \mathrm{cm^2/s},\qquad k=\frac{sv}{4}=7.9\ \mathrm{cm/s}.$$

The Thiele modulus follows from

$$\phi^2=\frac{2(0.001)(40)^2}{4.19}=0.764,\qquad\phi=0.874.$$

Thus $S=1/\cosh(0.874)=0.71$, and the mean sidewall coverage is $\tanh\phi/\phi=0.80$. The ballistic equations give 0.76 for this mean. The small-$\phi$ estimate $1-\phi^2/2=0.62$ is already too low to use.

The profile relative to the flat surface is:

| $z$ (nm) | cosh profile | both ends corrected | ballistic wall |
|---|---|---|---|
| 1000 | 0.869 | 0.841 | 0.817 |
| 2000 | 0.780 | 0.753 | 0.730 |
| 3000 | 0.728 | 0.701 | 0.686 |

At these depths the plain profile is 6 to 7% above the ballistic one. With both end corrections the largest deviation at depths beyond one trench width is 3.3%.

The ballistic floor value, 0.688, is slightly above the wall value at 3000 nm. A likely reason is that the floor looks up the trench: its share of arrivals from farther than $h$ falls as $w/(2h)$, whereas a wall's share from farther up falls as $w^2/(4h^2)$. The floor therefore samples the richer gas near the mouth more strongly. The closer agreement of $S_c$ at the floor should not be taken as the accuracy of the whole profile.

**Growth rate and sticking.** The ideal-gas law turns $J_0=n_0v/4$ into $J_0=P/\sqrt{2\pi mk_BT}$, where $P$ is the partial pressure of the depositing species. If each reaction adds one SiO$_2$ unit, $sJ_0$ equals the growth rate times the number density of such units. An oxide density of 2.2 g/cm$^3$ then gives $P=4.7$ mTorr, about 1% of the total pressure.

If instead a species at the full 0.5 Torr produced the same growth rate, $s$ would be smaller by $500/4.71\simeq106$. Then $\phi^2$ would be 0.0072 and $S$ about 0.996. The growth rate alone thus does not determine the coverage; the split between pressure and sticking does.

## 8. Size of the neglected effects

**Ends.** A reacting floor lowers $S$ from 0.711 to 0.705. Mouth resistance alone lowers it to 0.689. Together they give 0.683.

**Gas collisions.** For a rough molecular diameter $d=0.8$ nm, the mean free path at total pressure $P_{\rm tot}$, $k_BT/(\sqrt2\pi d^2P_{\rm tot})$, is 71 µm. This is about 700 widths and 18 depths. The comparison with depth matters because flights of all lengths between the width and the depth contribute to the logarithm in $D$.

**Delay.** The diffusion time $L^2/D$ is 0.49 µs, while a 20 nm film takes 120 s. The gas profile therefore follows the changing shape in a quasi-steady way.

**Narrowing.** A film of local thickness $h(z)$ reduces the width to $w-2h$. To size this effect, the balance

$$\frac{d}{dz}\left[w(z)D(z)\frac{dn}{dz}\right]=2kn$$

was solved on 400 slices, with $D$ computed from the local width and the full depth. The floor reacts, and the mouth density is held at $n_0$. The film was advanced in 200 equal steps to 20 nm on the flat surface; the rise of the floor was ignored. The floor film is then 12.5 nm thick, 0.63 of the thickness on the flat surface. Without narrowing the same model gives 0.705, so narrowing lowers this thickness ratio by 11%, the largest of the effects sized here. The growth-rate ratio $S$ falls further, from 0.705 at the start to 0.53 at the end.

In a real reactor the assumption of one depositing species with constant $s$ is also open to doubt. Several species may contribute, and $s$ may depend on temperature and surface coverage. The table in Section 6 shows the consequence at fixed geometry: a tenfold change of $s$ moves the ballistic coverage from 0.69 to 0.96 or to 0.15. The uncertainty in $s$ can thus outweigh all the corrections above. Depletion of the gas above the wafer would change $n_0$ and is outside the model.

## 9. Use of the result

For a given trench and sticking probability, compute $g=\ln a+\tfrac12$, then $\phi$, then $S_c$. At $\phi=1$ this is 1% below the ballistic coverage for $a=40$, but 7% below it for $a=10$ and 13% for $a=5$. If $\phi$ is well above 1, or if $a$ is about 10 or less, solve the ballistic equations instead.

To estimate $s$ from a measured coverage, invert the plain formula:

$$\phi=\operatorname{arcosh}(1/S),\qquad s=\frac{g\phi^2}{2a^2}.$$

The film must be thin compared with the trench width, since narrowing would otherwise be read as a larger $s$. The coverage must also not be too close to 1, where $s$ is nearly proportional to $1-S$: at $S=0.96$, an error of 0.01 in $S$ changes the inferred $s$ by about a quarter. Nor may it be too low. For $a=40$, applying this inversion to ballistic coverages of 0.96, 0.69 and 0.15 recovers $s$ to within about 13%. At a coverage of 0.025, however, it gives $s=0.025$ where the true value is 0.1, because the formula leaves out the direct flights to the floor and also greatly underestimates the flux that arrives there after wall hits. For low coverages, fit $s$ with the ballistic equations instead.

To find the aspect ratio that gives a required coverage, solve

$$\frac{2sa^2}{\ln a+\frac12}=\operatorname{arcosh}^2(1/S).$$

The derivative of the left side has the sign of $2(\ln a+\tfrac12)-1=2\ln a$, so it increases for $a>1$ and bisection is safe. For $s=0.001$ and $S=0.9$ the root is $a=19.5$. The ballistic coverage at that aspect ratio is 0.884, so a design that must reach 0.9 needs a shallower trench. This limit applies to the start of growth, before the film narrows the opening.
